# Reading trap density and time constant from a MOS conductance peak: a numerical check

```python
"""
Result under test: a uniform continuum of MOS interface traps has
    Gp/omega = q^2 D ln(1+x^2)/(2x),   x = omega*tau,  tau = 1/(c n_s),
so the height and frequency of its peak give D and tau.
D: traps per area and energy; c: capture coefficient; n_s: surface electron
density; Gp: parallel conductance per area with the oxide removed.
eta = (E - E_F)/kT; f = equilibrium occupation; capacitances in F/cm^2.
Material values are rough typical ones for n-type 4H-SiC with SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar, brentq
from scipy.special import lambertw

q = const.e
T = 300.0
kT = const.k * T / q                      # eV, also volts
peak_given, freq_given = 1.6e-8, 1.0e4    # F/cm^2, Hz
omega = 2 * np.pi * freq_given


def loss(x):
    """Derived continuum loss, Gp/(omega q^2 D)."""
    return np.log1p(x * x) / (2 * x)


eta = np.arange(-40, 40.001, 0.05)
occ = 1 / (1 + np.exp(eta))


def level_sum(x, slope=0.0):
    """Sum of linearized single-level responses: C/(q^2 D) - i*loss."""
    weight = occ * (1 - occ) * np.exp(slope * eta)
    return np.sum(weight / (1 + 1j * x * occ)) * 0.05


def find_peak(func, low=-4.0, high=4.0):
    """Position and height of the maximum of func(x), searched in ln x."""
    r = minimize_scalar(lambda s: -func(np.exp(s)), bounds=(low, high),
                        method="bounded", options={"xatol": 1e-9})
    return np.exp(r.x), -r.fun


# Energy sum against logarithm and arctangent
for x in (0.05, 0.5, 2.0, 10.0, 80.0):
    z = level_sum(x)
    assert abs(-z.imag / loss(x) - 1) < 1e-9
    assert abs(z.real / (np.arctan(x) / x) - 1) < 1e-9

# Closed-form maximum against a search on the energy sum
inv_u = -lambertw(-2 * np.exp(-2), 0).real / 2
x_peak = np.sqrt(1 / inv_u - 1)
height = x_peak / (1 + x_peak**2)
x_num, h_num = find_peak(lambda x: -level_sum(x).imag)
assert abs(x_num / x_peak - 1) < 1e-5 and abs(h_num / height - 1) < 1e-9


def driven_loss(x, amp, steps=800, periods=8):
    """Time integration of the nonlinear rate equation, time in units of tau.
    The surface potential is amp*sin(x t) in units of kT/q."""
    grid = np.arange(-20, 20.001, 0.2)
    emission = np.exp(grid)
    f_start = 1 / (1 + emission)
    f = f_start.copy()
    h = 2 * np.pi / x / steps
    cos_part = 0.0
    for k in range(steps * periods):
        capture = np.exp(amp * np.sin(x * (k + 0.5) * h))
        rate = capture + emission
        target = capture / rate
        f = target + (f - target) * np.exp(-rate * h)
        if k >= steps * (periods - 1):
            charge = np.sum(f - f_start) * 0.2
            cos_part += charge * np.cos(x * (k + 1) * h) * 2 / steps
    return -cos_part / amp


small_drive = driven_loss(x_peak, 0.02)
assert abs(small_drive / height - 1) < 2e-3
assert abs(driven_loss(0.8, 0.02, periods=5) / loss(0.8) - 1) < 2e-3

# Extraction, and a spectrum rebuilt from the extracted values
D = peak_given / (height * q)             # cm^-2 eV^-1
tau = x_peak / omega
f_back, p_back = find_peak(
    lambda fr: -q * D * level_sum(2 * np.pi * fr * tau).imag,
    np.log(1e2), np.log(1e6))
assert abs(f_back / freq_given - 1) < 1e-4
assert abs(p_back / peak_given - 1) < 1e-8
assert abs(D / 2.5e11 - 1) < 0.05 and abs(tau / 32e-6 - 1) < 0.03

# Relaxation of a trap at the Fermi level after a small potential step
up = np.exp(1e-3)
sol = solve_ivp(lambda t, f: up * (1 - f) - f, (0, 1), [0.5],
                rtol=1e-11, atol=1e-14)
f_end = up / (1 + up)
relax = -1 / np.log((sol.y[0, -1] - f_end) / (0.5 - f_end))
assert abs(relax - 0.5) < 1e-3

# Shape of the peak and flatness of its top
low5, high5 = loss(x_peak / 5) / height, loss(5 * x_peak) / height
single = lambda x: x / (1 + x * x)
single5 = single(5.0) / single(1.0)
assert high5 > single5 and low5 > single5
x_lo = brentq(lambda x: loss(x) - 0.99 * height, 0.3, x_peak)
x_hi = brentq(lambda x: loss(x) - 0.99 * height, x_peak, 10)

# Energies that supply the loss at the peak
w = occ**2 * (1 - occ) * x_peak / (1 + (x_peak * occ)**2)
e_mean = np.sum(w * eta) / np.sum(w)
e_std = np.sqrt(np.sum(w * (eta - e_mean)**2) / np.sum(w))

# Trap depth and depletion layer for the SiC example
mass, valleys, sigma = 0.40, 3, 1e-15     # m_e, number, cm^2
eps_s, eps_ox = 9.7, 3.9
N_d, t_ox, gap = 1e16, 50e-7, 3.26        # cm^-3, cm, eV
m = mass * const.m_e
band = 2e-6 * (2 * np.pi * m * const.k * T / const.h**2)**1.5
N_c, N_v = valleys * band, 2.5e19
v_th = 100 * np.sqrt(3 * const.k * T / m)
n_s = 1 / (sigma * v_th * tau)
depth = kT * np.log(N_c / n_s)
bend = np.log(N_d / n_s)
eps0 = const.epsilon_0 / 100              # F/cm


def depletion_charge(v):
    return np.sqrt(2*q*eps_s*eps0*N_d*kT * (v - 1 + np.exp(-v)))


C_d = (np.sqrt(q * eps_s * eps0 * N_d / (2 * kT)) * (1 - np.exp(-bend))
       / np.sqrt(bend - 1 + np.exp(-bend)))
slope_num = (depletion_charge(bend + 1e-4)
             - depletion_charge(bend - 1e-4)) / (2e-4 * kT)
assert abs(slope_num / C_d - 1) < 1e-6
C_ox = eps_ox * eps0 / t_ox
field_ox = depletion_charge(bend) / (eps_ox * eps0) / 1e6


def measured(fr):
    """Terminal admittance: oxide in series with depletion layer and traps."""
    wv = 2 * np.pi * fr
    inner = C_d + q * D * level_sum(wv * tau)
    return 1j * wv / (1 / C_ox + 1 / inner)


def remove_oxide(Y, wv, cox):
    G, C = Y.real, Y.imag / wv
    return wv * G * cox**2 / (G**2 + wv**2 * (cox - C)**2)


Y_m = measured(freq_given)
for fr in (1e3, 1e4, 1e5):
    wv = 2 * np.pi * fr
    assert abs(remove_oxide(measured(fr), wv, C_ox)
               / (q * D * loss(wv * tau)) - 1) < 1e-8
f_raw, raw = find_peak(lambda fr: measured(fr).real / (2 * np.pi * fr),
                       np.log(1e2), np.log(1e6))
assert raw < peak_given and f_raw > freq_given
cox_err = [remove_oxide(Y_m, omega, C_ox * s) / peak_given - 1
           for s in (0.95, 1.05)]
r_s = 0.01                                # ohm cm^2
series_err = remove_oxide(Y_m / (1 + r_s * Y_m), omega, C_ox) / peak_given - 1

# Fluctuating surface potential: Gaussian spread of ln(tau), with all patches
# behind one common oxide capacitance. The extracted D and tau, and the width
# ratios, hold for that model only; patches that each have their own oxide and
# depletion capacitance give other values.
# An evenly spaced sum converges very fast for this smooth integrand.
nodes = np.linspace(-9, 9, 181)
wts = np.exp(-nodes**2 / 2) * 0.1 / np.sqrt(2 * np.pi)


def fluct(x, s):
    return np.sum(wts * loss(x * np.exp(s * nodes)))


ref = quad(lambda y: np.exp(-y*y/2) / np.sqrt(2*np.pi)
           * loss(2.4 * np.exp(2*y)), -9, 9, epsabs=1e-11)[0]
assert abs(fluct(2.4, 2.0) / ref - 1) < 1e-6
fl = {s: find_peak(lambda x: fluct(x, s)) for s in (1.0, 2.0)}
assert fl[2.0][1] < fl[1.0][1] < height
fl_high5 = fluct(5 * fl[2.0][0], 2.0) / fl[2.0][1]
fl_low5 = fluct(fl[2.0][0] / 5, 2.0) / fl[2.0][1]
assert fl_high5 > high5 and fl_low5 > low5

# Traps spread evenly over a thin oxide layer, reached by tunnelling
spread_nm, offset, m_tun = 0.2, 2.7, 0.40  # nm, eV, m_e
kappa = np.sqrt(2 * m_tun * const.m_e * (offset + depth) * q) / const.hbar
span = 2 * kappa * spread_nm * 1e-9
gl, gw = np.polynomial.legendre.leggauss(40)
x_tun, h_tun = find_peak(
    lambda x: np.sum(gw / 2 * loss(x * np.exp(span * (gl + 1) / 2))))
assert h_tun < height

# Sloping trap density, finite amplitude, minority carriers, hot device
E_slope = 0.10                            # eV per factor e
x_sl, h_sl = find_peak(lambda x: -level_sum(x, kT / E_slope).imag)
amp_mV = 15.0
big_drive = driven_loss(x_peak, amp_mV / 1000 / kT)
log_pn = (np.log(N_c * N_v) - gap / kT - 2 * np.log(n_s)) / np.log(10)
T_hot = 450.0
kT_hot = const.k * T_hot / q
tau_hot = tau * (T / T_hot)**2 * np.exp(depth / kT_hot - depth / kT)
f_hot = x_peak / (2 * np.pi * tau_hot)

print(f"given peak Gp/omega = {peak_given:.2e} F/cm2")
print(f"given peak frequency = {freq_given/1e3:.1f} kHz")
print(f"angular frequency = {omega:.4e} rad/s")
print(f"x at peak = {x_peak:.4f}; by energy sum {x_num:.4f}")
print(f"peak height/(q^2 D) = {height:.4f}")
print(f"same by time integration = {small_drive:.4f}")
print(f"trap density D = {D:.3e} cm^-2 eV^-1")
print(f"time constant tau = {tau*1e6:.2f} us")
print(f"relaxation time at Fermi level = {relax*tau*1e6:.2f} us")
print(f"q^2 D = {q*D*1e9:.2f} nF/cm2")
print(f"trap capacitance at peak = {q*D*level_sum(x_peak).real*1e9:.2f} nF/cm2")
print(f"loss/peak at fp/5 and 5fp: {low5:.3f}, {high5:.3f}")
print(f"single level, both sides: {single5:.3f}")
print(f"within 1% of peak: {x_lo/x_peak*10:.2f} to {x_hi/x_peak*10:.2f} kHz")
print(f"tau if peak read there: {tau*x_peak/x_hi*1e6:.1f}"
      f" to {tau*x_peak/x_lo*1e6:.1f} us")
print(f"mean energy of loss - E_F = {e_mean*kT*1e3:.1f} meV")
print(f"rms energy width of loss = {e_std*kT*1e3:.1f} meV")
print(f"T = {T:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"SiC: mass {mass:.2f} m_e, {valleys} valleys, gap {gap:.2f} eV")
print(f"permittivities SiC, SiO2: {eps_s:.1f}, {eps_ox:.1f}")
print(f"doping {N_d:.1e} cm^-3, oxide {t_ox*1e7:.0f} nm")
print(f"cross-section = {sigma:.1e} cm2")
print(f"N_c = {N_c:.2e} cm^-3, v_th = {v_th:.2e} cm/s")
print(f"surface electrons n_s = {n_s:.2e} cm^-3")
print(f"trap depth E_C - E_F = {depth:.3f} eV")
print(f"depth change, sigma/10 = {-kT*np.log(10)*1e3:.0f} meV")
print(f"band bending = {bend*kT:.3f} V")
print(f"C_ox = {C_ox*1e9:.2f}, C_D = {C_d*1e9:.2f} nF/cm2")
print(f"C_m at 10 kHz = {Y_m.imag/omega*1e9:.2f} nF/cm2")
print(f"G_m at 10 kHz = {Y_m.real*1e6:.2f} uS/cm2")
print(f"G_m/omega at 10 kHz = {Y_m.real/omega*1e9:.3f} nF/cm2")
print(f"raw G_m/omega peak = {raw*1e9:.3f} nF/cm2 at {f_raw/1e3:.2f} kHz")
print(f"D if oxide not removed = {raw/(height*q):.2e} cm^-2 eV^-1")
print(f"tau if oxide not removed = {x_peak/(2*np.pi*f_raw)*1e6:.1f} us")
print(f"Gp error, C_ox -5%/+5%: {cox_err[0]*100:+.1f}/{cox_err[1]*100:+.1f} %")
print(f"Gp error, {r_s:.2f} ohm cm2 in series: {series_err*100:+.3f} %")
for s in (1.0, 2.0):
    print(f"fluctuation {s*kT*1e3:.0f} mV rms: x {fl[s][0]:.3f},"
          f" height {fl[s][1]:.4f}")
    print(f"  gives D {peak_given/(q*fl[s][1]):.2e} cm^-2 eV^-1,"
          f" tau {fl[s][0]/omega*1e6:.1f} us")
print(f"{2*kT*1e3:.0f} mV: loss/peak at fp/5, 5fp: {fl_low5:.3f}, {fl_high5:.3f}")
print(f"tunnelling: mass {m_tun:.2f} m_e, barrier {offset+depth:.2f} eV")
print(f"depth for tenfold tau = {np.log(10)/(2*kappa)*1e9:.3f} nm")
print(f"traps over {spread_nm:.1f} nm: x {x_tun:.3f}, height {h_tun:.4f}")
print(f"  gives D {peak_given/(q*h_tun):.2e} cm^-2 eV^-1,"
      f" interface tau {x_tun/omega*1e6:.1f} us")
print(f"D rising e-fold per {E_slope:.2f} eV: x {x_sl:.3f}, height {h_sl:.4f}")
print(f"  gives D(E_F) {peak_given/(q*h_sl):.2e} cm^-2 eV^-1,"
      f" tau {x_sl/omega*1e6:.1f} us")
print(f"{amp_mV:.0f} mV surface amplitude: loss change"
      f" {(big_drive/small_drive-1)*100:+.2f} %")
print(f"log10(p_s/n_s) = {log_pn:.1f}")
print(f"degeneracy: n_s/N_c = {n_s/N_c:.1e}, N_d/N_c = {N_d/N_c:.1e}")
print(f"oxide field from depletion charge = {field_ox:.3f} MV/cm")
print(f"same depth at {T_hot:.0f} K: tau {tau_hot*1e9:.1f} ns,"
      f" peak {f_hot/1e6:.2f} MHz")
print("done: every assertion held")
```

Printed output:

```
given peak Gp/omega = 1.60e-08 F/cm2
given peak frequency = 10.0 kHz
angular frequency = 6.2832e+04 rad/s
x at peak = 1.9803; by energy sum 1.9803
peak height/(q^2 D) = 0.4024
same by time integration = 0.4024
trap density D = 2.482e+11 cm^-2 eV^-1
time constant tau = 31.52 us
relaxation time at Fermi level = 15.75 us
q^2 D = 39.76 nF/cm2
trap capacitance at peak = 22.15 nF/cm2
loss/peak at fp/5 and 5fp: 0.457, 0.577
single level, both sides: 0.385
within 1% of peak: 8.34 to 12.06 kHz
tau if peak read there: 26.1 to 37.8 us
mean energy of loss - E_F = -9.4 meV
rms energy width of loss = 37.9 meV
T = 300 K, kT = 25.85 meV
SiC: mass 0.40 m_e, 3 valleys, gap 3.26 eV
permittivities SiC, SiO2: 9.7, 3.9
doping 1.0e+16 cm^-3, oxide 50 nm
cross-section = 1.0e-15 cm2
N_c = 1.90e+19 cm^-3, v_th = 1.85e+07 cm/s
surface electrons n_s = 1.72e+12 cm^-3
trap depth E_C - E_F = 0.419 eV
depth change, sigma/10 = -60 meV
band bending = 0.224 V
C_ox = 69.06, C_D = 58.90 nF/cm2
C_m at 10 kHz = 37.65 nF/cm2
G_m at 10 kHz = 210.40 uS/cm2
G_m/omega at 10 kHz = 3.349 nF/cm2
raw G_m/omega peak = 3.452 nF/cm2 at 13.98 kHz
D if oxide not removed = 5.36e+10 cm^-2 eV^-1
tau if oxide not removed = 22.5 us
Gp error, C_ox -5%/+5%: +13.6/-10.3 %
Gp error, 0.01 ohm cm2 in series: +0.025 %
fluctuation 26 mV rms: x 2.222, height 0.3259
  gives D 3.06e+11 cm^-2 eV^-1, tau 35.4 us
fluctuation 52 mV rms: x 2.426, height 0.2370
  gives D 4.21e+11 cm^-2 eV^-1, tau 38.6 us
52 mV: loss/peak at fp/5, 5fp: 0.821, 0.826
tunnelling: mass 0.40 m_e, barrier 3.12 eV
depth for tenfold tau = 0.201 nm
traps over 0.2 nm: x 0.692, height 0.3581
  gives D 2.79e+11 cm^-2 eV^-1, interface tau 11.0 us
D rising e-fold per 0.10 eV: x 2.699, height 0.4008
  gives D(E_F) 2.49e+11 cm^-2 eV^-1, tau 43.0 us
15 mV surface amplitude: loss change -2.92 %
log10(p_s/n_s) = -40.6
degeneracy: n_s/N_c = 9.0e-08, N_d/N_c = 5.3e-04
oxide field from depletion charge = 0.068 MV/cm
same depth at 450 K: tau 62.8 ns, peak 5.02 MHz
done: every assertion held
```
